# Lévêque current at channel and tube electrodes: why can it exceed $nFcV_f$?

**Question.** For an electrode set flush in the wall of a channel of height $2h$ and width $d$, I was given the limiting current

$$I=0.924\,nFcw\left(\frac{D^2x_e^2V_f}{h^2d}\right)^{1/3},$$

and for an electrode forming a section of a tube wall, $I=5.50\,nFc\,D^{2/3}x_e^{2/3}V_f^{1/3}$. Here $x_e$ is the electrode length along the flow, $w$ its width and $V_f$ the volume flow rate. Where do the coefficients come from, and why does the tube radius drop out? When I pump slowly through a thin channel, the first formula gives more current than $nFcV_f$, although the stream brings in only $cV_f$ moles per second. What has gone wrong, and what is the current then?

---

**Answer.** The formulas hold for a depletion layer much thinner than the channel. In slow flow that premise fails, and a mass balance on the whole channel gives the current instead.

## Premises

Let $C(x,y)$ be the local reactant concentration, $x$ the distance downstream from the leading edge and $y$ the distance from the electrode wall. Currents are counted as positive magnitudes.

1. The flow is steady, laminar and fully developed, the liquid is Newtonian with constant properties, and there is no slip. In the channel $d\gg h$, so side walls are neglected.
2. Supporting electrolyte is in excess, so migration is neglected. Diffusion along $x$ and across the width is neglected too.
3. The liquid arrives with $C=c$. The electrode runs at its limiting current, so $C=0$ on it.
4. For the Lévêque solution only, the depletion layer is much thinner than $h$, or than the tube radius $a$.

## Step 1: velocity gradient at the wall

**Channel.** With viscosity $\mu$ and pressure drop per length $G$, the momentum balance is $\mu u''=-G$. With $u(0)=u(2h)=0$ it gives

$$u=\frac{G}{2\mu}\,y(2h-y),\qquad V_f=d\int_0^{2h}u\,dy=\frac{2Gh^3d}{3\mu}.$$

Eliminating $G/\mu$,

$$u=\frac{3V_f}{4h^3d}\,y(2h-y),\qquad s\equiv u'(0)=\frac{3V_f}{2h^2d}.$$

**Tube.** The same balance in cylindrical form gives $u=G(a^2-r^2)/(4\mu)$ and $V_f=\pi Ga^4/(8\mu)$. Hence

$$u=\frac{2V_f}{\pi a^4}(a^2-r^2),\qquad s=-u'(a)=\frac{4V_f}{\pi a^3}.$$

In both cases viscosity has dropped out because $V_f$, not the pressure drop, is prescribed.

## Step 2: concentration near the wall

Under premise 4, $u$ is replaced by its tangent $sy$, the tube wall is treated as flat, and the far side is moved to infinity:

$$sy\,\frac{\partial C}{\partial x}=D\,\frac{\partial^2C}{\partial y^2},\qquad C(x,0)=0,\quad C(0,y)=c,\quad C(x,\infty)=c.$$

Try $C=c\,f(\eta)$ with

$$\eta=y\left(\frac{s}{9Dx}\right)^{1/3}.$$

Since $\partial\eta/\partial x=-\eta/(3x)$, the two sides become

$$sy\,\frac{\partial C}{\partial x}=-\frac{cs\,\eta^2}{3x}\left(\frac{9Dx}{s}\right)^{1/3}f',\qquad D\frac{\partial^2C}{\partial y^2}=cD\left(\frac{s}{9Dx}\right)^{2/3}f''.$$

Dividing both by $cD(s/9Dx)^{2/3}$ leaves an ordinary differential equation:

$$f''+3\eta^2f'=0,\qquad f(0)=0,\quad f(\infty)=1.$$

The inlet and far-field conditions have merged, because $\eta\to\infty$ in both limits. One integration gives $f'=Ae^{-\eta^3}$. The condition at infinity fixes $A$:

$$\frac1A=\int_0^\infty e^{-\eta^3}d\eta=\frac13\Gamma\!\left(\tfrac13\right)=\Gamma\!\left(\tfrac43\right).$$

## Step 3: flux and current

The flux into the electrode is

$$N(x)=D\left.\frac{\partial C}{\partial y}\right|_{0}=k\,c\,D^{2/3}\left(\frac{s}{x}\right)^{1/3},\qquad k=\frac{1}{9^{1/3}\,\Gamma(4/3)},$$

and $k$ has the value 0.538. The singularity at the leading edge is integrable, since $\int_0^{x_e}x^{-1/3}dx=\tfrac32x_e^{2/3}$. Therefore

$$I=nFw\int_0^{x_e}N\,dx=\tfrac32k\,nFcw\,D^{2/3}s^{1/3}x_e^{2/3}.$$

**Channel.** Inserting $s=3V_f/(2h^2d)$,

$$I_L=k_c\,nFcw\left(\frac{D^2x_e^2V_f}{h^2d}\right)^{1/3},\qquad k_c=\left(\tfrac32\right)^{4/3}k=0.924.$$

**Tube.** The electrode width is the circumference, $w=2\pi a$, and $s^{1/3}=(4V_f/\pi)^{1/3}/a$. The factors $a$ cancel:

$$I_L=k_t\,nFc\,D^{2/3}x_e^{2/3}V_f^{1/3},\qquad k_t=3\pi\left(\tfrac4\pi\right)^{1/3}k=5.50.$$

At fixed $V_f$, a wider tube has more electrode area but a smaller wall gradient, and the two effects compensate.

## Step 4: the ceiling set by the supply

Now drop premise 4 and keep the full parabolic profile in the channel. Let the electrode span the width, $w=d$, and let the opposite wall be inert, so $\partial C/\partial y=0$ at $y=2h$. Integrating $u\,\partial C/\partial x=D\,\partial^2C/\partial y^2$ over the height gives

$$\frac{d}{dx}\int_0^{2h}uC\,dy=-N(x).$$

Integrating along the electrode and multiplying by $nFd$,

$$I=nFcV_f-nFd\int_0^{2h}u\,C(x_e,y)\,dy\;\le\;nFcV_f.$$

The inequality holds because $u\ge0$, and $C\ge0$ by the maximum principle. The Lévêque problem has no such ceiling: its velocity $sy$ extends over an infinite half-space, which carries an unlimited supply of reactant.

To compare the two, define

$$g=\frac{Dx_ed}{hV_f},\qquad\text{so that}\qquad \frac{I_L}{nFcV_f}=k_c\,g^{2/3}.$$

The formula breaks the ceiling when

$$V_f<V^*=k_c^{3/2}\,\frac{Dx_ed}{h}.$$

For the tube, the same comparison gives $V^*=k_t^{3/2}Dx_e$.

The layer thickness shows which premise has failed. Define $\delta=cD/N$, the distance at which the tangent to the concentration profile reaches $c$. At the trailing edge of the channel electrode,

$$\frac{\delta}{h}=\frac1k\left(\frac{Dx_e}{sh^3}\right)^{1/3}=\frac1k\left(\frac{2g}{3}\right)^{1/3}.$$

Premise 4 thus requires $g\ll1$. At $V_f=V^*$ this ratio is already 1.69, so the layer is not thin there. Staying just above $V^*$ therefore does not rescue the formula.

## Step 5: the current in slow flow

A lower bound on $I$ completes the answer. Let $E(x)=\int_0^{2h}uC^2dy$. Using the transport equation and integrating by parts,

$$\frac{dE}{dx}=2D\int_0^{2h}C\,\frac{\partial^2C}{\partial y^2}\,dy=-2D\int_0^{2h}\left(\frac{\partial C}{\partial y}\right)^2dy.$$

The boundary terms vanish because $C=0$ at one wall and $\partial C/\partial y=0$ at the other. For functions with these end conditions, the lowest eigenvalue of $-d^2/dy^2$ is $(\pi/4h)^2$, so

$$\int_0^{2h}\left(\frac{\partial C}{\partial y}\right)^2dy\ge\left(\frac{\pi}{4h}\right)^2\int_0^{2h}C^2dy\ge\left(\frac{\pi}{4h}\right)^2\frac{E}{u_0}.$$

The last step uses $u\le u_0$, where $u_0=3V_f/(4hd)$ is the midplane velocity. Hence

$$E(x_e)\le E(0)\exp\!\left(-\frac{\pi^2Dx_e}{8h^2u_0}\right)=\frac{c^2V_f}{d}\,e^{-\pi^2g/6}.$$

The Cauchy–Schwarz inequality now bounds the unreacted outflow:

$$d\int_0^{2h}uC(x_e,y)\,dy\le d\sqrt{\frac{V_f}{d}\,E(x_e)}\le cV_f\,e^{-\pi^2g/12}.$$

Together with Step 4,

$$nFcV_f\left(1-e^{-\pi^2g/12}\right)\le I\le nFcV_f.$$

As $V_f\to0$, $g\to\infty$ and the bounds close on each other: the current tends to $nFcV_f$, proportional to $V_f$ instead of $V_f^{1/3}$.

## Numerical illustration: a thin copper-plating channel

Take a model plating cell with the reaction $\mathrm{Cu^{2+}+2e^-\to Cu}$, so $n=2$, and neglect the thickness of the deposit. The half-height is $h=$ 0.05 mm, and the electrode has $x_e=$ 5 mm and $w=d=$ 5 mm. The inlet concentration is 10 mol/m³ and the flow rate is 0.02 mm³/s. The diffusion coefficient is an assumed 5 × 10⁻¹⁰ m²/s.

These data give $g=$ 12.5 and $V^*=$ 0.222 mm³/s, so the chosen flow is below the crossing.

| Quantity | Value |
|---|---|
| Lévêque current $I_L$ | 0.192 mA |
| Exhaustive limit $nFcV_f$ | 0.0386 mA |
| Ratio $I_L/(nFcV_f)$ | 4.98 |
| Formal layer thickness $\delta(x_e)/h$ | 3.77 |
| Upper bound on the unreacted fraction | 3.4 × 10⁻⁵ |

The Lévêque current exceeds the supply, and its formal depletion layer is thicker than the whole channel, whose height is $2h$. It must be discarded here. The bounds of Step 5 place the model's current between 0.0385928 mA and 0.0385941 mA.